# One Young's modulus for film and substrate: an assumption behind the Asaro–Tiller–Grinfeld instability

**Student:** For an In$_{0.5}$Ga$_{0.5}$As film on GaAs, the critical wavelength is given as
$$\lambda_c=\frac{\pi\gamma(1-\nu)}{(1+\nu)E\varepsilon^2}.$$
There are two solids and one $E$. Whose modulus is it?

**Lecturer:** The film's, and the formula assumes that the substrate has the same one. To see where this enters, take a coherent film of mean thickness $h_0$ on an infinitely deep substrate. Both are isotropic and linearly elastic. The film has Young's modulus $E$, Poisson ratio $\nu$, a constant surface energy $\gamma$ and an equal biaxial in-plane strain $\varepsilon$. Its stress is therefore $\sigma=E\varepsilon/(1-\nu)$, with tension positive, and the flat substrate is stress-free. The mean surface is $z=0$, the solid lies below it, and the interface is at $z=-h_0$. Now ripple the surface as $h=a\cos kx$, uniform along $y$, with $ak\ll1$ and $a\ll h_0$.

**Student:** Rippling adds area, so it costs energy. Where is the gain?

**Lecturer:** In the relaxation of the stress. The tilted surface must stay free of traction, so the added stress field $s$ obeys, to first order in $a$,
$$s_{xz}(0)=\sigma h'(x)=-\sigma ak\sin kx,\qquad s_{zz}(0)=0.$$
With equal moduli, the field that meets these conditions and decays with depth is
$$\begin{aligned}s_{xx}&=-\sigma ak(2+kz)e^{kz}\cos kx,\\ s_{zz}&=\sigma ak\,kz\,e^{kz}\cos kx,\\ s_{xz}&=-\sigma ak(1+kz)e^{kz}\sin kx.\end{aligned}$$
It follows from the Airy function $\phi=-\sigma a z e^{kz}\cos kx$, with $s_{xx}=\partial_z^2\phi$, $s_{zz}=\partial_x^2\phi$ and $s_{xz}=-\partial_x\partial_z\phi$. This $\phi$ is biharmonic, as plane strain requires.

**Student:** And the energy?

**Lecturer:** In plane strain the added field stores the density
$$w=\frac{1+\nu}{2E}\left[(1-\nu)(s_{xx}^2+s_{zz}^2)-2\nu s_{xx}s_{zz}+2s_{xz}^2\right].$$
Averaged over $x$, this becomes
$$\bar w(z)=\frac{(1+\nu)\sigma^2a^2k^2}{2E}\,e^{2kz}\left[2k^2z^2+4kz+3-2\nu\right].$$
Integrating over all depths gives, per unit area,
$$U_0=\int_{-\infty}^{0}\bar w\,dz=\frac{(1-\nu^2)\sigma^2a^2k}{2E}.$$

**Student:** That is positive. You promised a gain.

**Lecturer:** The prestress also does work. Its cross term with the added strain is $-\langle\sigma h'u_x\rangle$, where $u_x$ is the surface displacement and the brackets average over $x$. By Clapeyron's theorem this equals $-2U_0$. Adding the stored $U_0$ leaves $-U_0$. The energy density of the flat film, multiplied by $h$, averages to zero. The extra area costs $\gamma\langle h'^2\rangle/2=\gamma k^2a^2/4$, so the total change per unit area is
$$\mathcal E=\frac{\gamma a^2}{4}\,k\,(k-k_c),\qquad k_c=\frac{2(1-\nu^2)\sigma^2}{E\gamma}.$$
Ripples with $k<k_c$ lower the energy. Inserting $\sigma=E\varepsilon/(1-\nu)$ into $\lambda_c=2\pi/k_c$ returns your formula.

## Where the assumption enters

**Student:** I still haven't seen the substrate.

**Lecturer:** You passed through it. The integral for $U_0$ runs from $z=0$ to $-\infty$ and crosses the interface at $-h_0$ with one $E$ in front.

**Student:** The field decays exponentially. Why should the part below the interface matter?

**Lecturer:** Calculate its share. Write $H=kh_0$ and integrate $\bar w$ from $-\infty$ to $-h_0$. Divided by $U_0$, this gives the fraction of the energy stored in the substrate:
$$F(H)=e^{-2H}\left[1-\frac{H-H^2}{1-\nu}\right].$$
Its derivative is
$$F'(H)=-\frac{e^{-2H}}{1-\nu}\left[2(H-1)^2+1-2\nu\right],$$
which is negative for $\nu<1/2$. The fraction thus falls steadily from $F(0)=1$ as the film thickens. What counts is the thickness multiplied by the wavenumber.

## Dropping it

**Student:** Then give the substrate its own modulus $E_s$. Doesn't that spoil the whole stress field?

**Lecturer:** It changes the field, but the energy can be found to first order without the new field. Keep the same $\nu$ in both solids, and define
$$\eta=1-\frac{E}{E_s}.$$
The substrate's compliance is then $(1-\eta)$ times the film's. The surface traction is unchanged, because it comes from the film stress $\sigma$, which the deep substrate leaves at its coherent value.

The theorem of minimum complementary energy applies: among all stress fields in equilibrium with the prescribed traction, the true one has the smallest complementary energy. The old field is still in equilibrium. With the new compliance, its energy is $U_0(1-\eta F)$.

**Student:** But it's the wrong field.

**Lecturer:** It is wrong by an amount of order $\eta$. At a minimum, such an error changes the energy by order $\eta^2$. To first order the elastic gain is therefore
$$U=U_0\,[1-\eta F(kh_0)].$$
As a check, let $h_0\to0$ at fixed $\sigma$. Then $F\to1$ and $U\to U_0E/E_s$, the result for a half-space with the substrate's modulus.

**Student:** So a stiffer substrate stabilises the surface?

**Lecturer:** It weakens the driving force, since $\eta>0$. The neutral wavenumber now satisfies $k=k_c[1-\eta F(kh_0)]$. To first order, the new critical wavelength is
$$\lambda_c^{*}=\lambda_c\,[1+\eta F(k_ch_0)].$$

**Student:** And the ripple that grows fastest?

**Lecturer:** Let surface diffusion move the surface by $\partial_t h=M\,\partial_x^2\mu$, with a constant $M>0$ and $\mu$ the energy change per added volume. For our ripple, $\mu$ has amplitude $2\,\partial\mathcal E/\partial a$. The amplitude then grows at the rate
$$r(k)=M\gamma k^3\left\{k_c[1-\eta F(kh_0)]-k\right\}.$$
For $\eta=0$ this is proportional to $k^3(k_c-k)$, with its maximum at $k_0=3k_c/4$. Setting $dr/dk=0$ to first order in $\eta$ moves the maximum to
$$k_m=k_0\left\{1-\eta\left[F(H_0)+\tfrac13H_0F'(H_0)\right]\right\},\qquad H_0=\tfrac34k_ch_0.$$

**Student:** If the wavelength changes by a small fraction, does the growth rate change by a similar fraction?

**Lecturer:** Not by the same one. At $k_0$ the elastic term is $k_c$ and the capillary term is $3k_c/4$, so the difference is $k_c/4$. Removing $\eta Fk_c$ from this difference lowers it by the fraction $4\eta F$. The shift of the maximum adds nothing at first order, because $r$ is stationary there. Hence
$$\frac{\Delta r_{\max}}{r_{\max}}=-4\,\eta\,F(H_0).$$
The near-cancellation of the two terms multiplies the elastic correction by four.

## How large it is for the film on GaAs

**Student:** Then put in numbers for In$_{0.5}$Ga$_{0.5}$As on GaAs.

**Lecturer:** I'll use a model of that film. Its parameters are assumed: $E=75$ GPa for the film, $E_s=90$ GPa for the substrate, $\nu=0.33$ for both, a strain of magnitude $|\varepsilon|=0.035$, and $\gamma=0.8$ J/m². The sign of the strain drops out, because $\sigma$ enters squared. With equal moduli,
$$\lambda_c=13.8\ \text{nm},\qquad \frac{2\pi}{k_0}=18.4\ \text{nm}.$$
The modulus contrast is $\eta=0.167$.

**Student:** And the thickness?

**Lecturer:** Take $h_0=2$ nm first. Then $H_0=0.684$, and the substrate holds $17.2$ % of the energy of the added field at $k_0$. To first order:

- the critical wavelength grows by $2.37$ %, to $14.1$ nm;
- the fastest-growing wavelength grows by $2.10$ %;
- the maximum growth rate falls by $11.5$ %.

For other thicknesses, with the same parameters:

| $h_0$ (nm) | $F(H_0)$ | increase of $\lambda_c$ (%) | decrease of $r_{\max}$ (%) |
|---:|---:|---:|---:|
| 1 | 0.335 | 4.22 | 22.3 |
| 2 | 0.172 | 2.37 | 11.5 |
| 4 | 0.114 | 1.41 | 7.57 |
| 8 | 0.0340 | 0.174 | 2.27 |

Both corrections shrink down the table, as the negative $F'$ requires.

**Student:** You threw away terms of order $\eta^2$, then multiplied by four. How do I know that they don't matter?

**Lecturer:** Trap the energy from both sides. The old stress field gave an upper bound, $U\le U_0(1-\eta F)$, whatever the size of $\eta$. For a lower bound, use the theorem of minimum potential energy: for any trial displacement, the work of the traction minus the strain energy cannot exceed $U$.

Take the old displacement multiplied by a number $c$. The work is $2cU_0$. The strain energy is $c^2U_0[1+(E_s/E-1)F]$, because the strains are prescribed and the substrate's stiffness has changed by the factor $E_s/E$. The best choice, $c=1/[1+(E_s/E-1)F]$, gives
$$\frac{1}{1+(E_s/E-1)F}\;\le\;\frac{U}{U_0}\;\le\;1-\eta F.$$

**Student:** And for the film of 2 nm?

**Lecturer:** At $k_0$, the ratio $U/U_0$ lies between $0.9667$ and $0.9713$. The growth rate at that wavenumber, relative to its value with equal moduli, is $4U/U_0-3$. Its decrease therefore lies between $11.5$ % and $13.3$ %. The first-order value is the lower end of this interval.

**Student:** So for this film I may keep the simple $\lambda_c$, but I should be more careful with the growth rate?

**Lecturer:** In this model, yes: the first-order change of the maximum growth rate is larger than that of $\lambda_c$. The ratio of the two is $4F(3k_ch_0/4)/F(k_ch_0)$. Since $F$ decreases, this ratio exceeds four for every finite thickness $h_0>0$.